# Does a zigzag head-to-head wall carry less bound charge?: verification in Python

```python
"""Head-to-head ferroelectric wall: a zigzag keeps the total bound charge.

Result under test: with P = +P0 x on the left and -P0 x on the right, the net
bound charge per cross-section is 2*P0 for every wall shape; a zigzag whose
area is larger by the factor 'stretch' has facet density 2*P0/stretch.
Screening electrons: Thomas-Fermi layer with edge energy phi0 and potential
phi0*(1+x/ell)**-4, costing (5/9)*phi0 per electron.
Symbols: period, height = tooth period and height (nm); eps_c, eps_a =
permittivity along and across the polar axis; N = electrons per nm^2;
coupling = e^2/(eps0*eps) in eV nm (Gaussian: 4 pi e^2/eps).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, trapezoid
from scipy.linalg import eigh_tridiagonal

# ---------- inputs: rough values, regime of lithium niobate ----------
P0_uC = 70.0            # uC/cm^2
eps_c, eps_a = 30.0, 85.0
supply_eV = 4.0         # energy to supply one electron
coercive = 0.2          # MV/cm
period, height = 200.0, 1000.0   # nm
short_crystal = 600.0   # nm, crystal shorter than the teeth
temperature = 300.0     # K

q, eps0, hbar, me = const.e, const.epsilon_0, const.hbar, const.m_e
P0 = P0_uC * 1e-2       # C/m^2
stretch = np.sqrt(1 + (2 * height / period) ** 2)
N_flat = 2 * P0 / q * 1e-18
N_zig = N_flat / stretch
eps_facet = (eps_c + eps_a * (stretch**2 - 1)) / stretch**2


def tooth(y):
    """Wall position x = f(y), triangular, between -height/2 and height/2."""
    u = np.abs((y + period / 2) % period - period / 2)
    return height / 2 - 2 * height * u / period


# ---------- total charge of a diffuse, curved wall with rotating P ----------
X, Y = sp.symbols("x y", real=True)
small_w, small_h, delta = 20, 30, 2
k_small = 2 * sp.pi / small_w
profile = sp.tanh((X - small_h * sp.cos(k_small * Y) / 2) / delta)
Px = -profile
Py = sp.Rational(7, 10) * (1 - profile**2) * (1 + sp.sin(k_small * Y))
rho = sp.lambdify((X, Y), -(sp.diff(Px, X) + sp.diff(Py, Y)), "numpy")
xs = np.linspace(-60, 60, 1201)
ys = np.arange(400) * small_w / 400
charge_map = rho(xs[:, None], ys[None, :])
diffuse_total = trapezoid(charge_map.mean(axis=1), xs)  # units of P0
assert abs(diffuse_total - 2) < 1e-6
assert charge_map.min() < -0.01   # locally negative, so the test is not trivial

# ---------- charge density of one facet, from -div P along its normal ----------
def Px_facet(x, y):
    return -np.tanh((x - tooth(y)) / stretch)   # about 1 nm thick along normal


slope = -2 * height / period
normal = np.array([1.0, -slope]) / stretch
dist = np.linspace(-15, 15, 6001)
xn, yn = dist * normal[0], period / 4 + dist * normal[1]
step = 1e-3
rho_n = -(Px_facet(xn + step, yn) - Px_facet(xn - step, yn)) / (2 * step)
facet_density = trapezoid(rho_n, dist)          # units of P0
assert abs(facet_density - 2 / stretch) < 1e-5

# ---------- teeth cut off by the end faces ----------
y_face = (np.arange(200000) + 0.5) * period / 200000
P_left = np.where(-short_crystal / 2 < tooth(y_face), 1.0, -1.0).mean()
P_right = np.where(short_crystal / 2 < tooth(y_face), 1.0, -1.0).mean()
cut_wall_charge = P_left - P_right              # minus the end-face charge
assert abs(cut_wall_charge - 2 * short_crystal / height) < 1e-3

# ---------- unscreened field beyond the tips ----------
def field_sum(d, y):
    """E_x / (flat-wall field) from a direct sum over line charges."""
    M, images = 4000, 200
    yj = (np.arange(M) + 0.5) * period / M - period / 2
    dx = (height / 2 + d - tooth(yj))[:, None]
    dy = y - yj[:, None] - period * np.arange(-images, images + 1)[None, :]
    near = dx / np.sqrt(eps_c * eps_a) / (dx**2 / eps_c + dy**2 / eps_a)
    edge = (images + 0.5) * period
    ratio = edge / np.sqrt(eps_a) / (dx[:, 0] / np.sqrt(eps_c))
    far = 1 - 2 / np.pi * np.arctan(ratio)      # remote images as a sheet
    return near.sum() * period / M / np.pi + far.mean()


def field_series(d, y):
    n = np.arange(1, 401)
    k = 2 * np.pi * n / period
    kap = k * np.sqrt(eps_a / eps_c)
    b = 2 * height * kap / period
    amp = 2 / period * b / (b**2 + k**2) * (1 - (-1.0) ** n * np.exp(-kap * height))
    return 1 + 2 * np.sum(amp * np.exp(-kap * d) * np.cos(k * y))


for d, y in [(20.0, 0.0), (20.0, 100.0), (40.0, 30.0), (200.0, 0.0)]:
    assert abs(field_sum(d, y) - field_series(d, y)) < 2e-4
ripple_near = field_series(20.0, 0.0) - 1
ripple_far = field_series(period, 0.0) - 1
assert ripple_near > 5e-3 and abs(field_sum(period, 0.0) - 1) < 2e-4
E_far = P0 / (eps0 * eps_c) * 1e-8              # MV/cm

# ---------- Thomas-Fermi screening layer ----------
dens_pref = (2 * me * q) ** 1.5 / (3 * np.pi**2 * hbar**3) * 1e-27  # nm^-3 eV^-1.5
kin = hbar**2 / (2 * me) / q * 1e18             # eV nm^2
dos2d = me / (np.pi * hbar**2) * q * 1e-18      # 1/(eV nm^2)


def layer(N, eps):
    coupling = q / (eps0 * eps) * 1e9
    phi0 = (5 * coupling * N**2 / (16 * dens_pref)) ** 0.4
    slope0 = coupling * N / 2                   # eV/nm
    return dict(N=N, coupling=coupling, phi0=phi0, slope0=slope0,
                ell=4 * phi0 / slope0, n0=dens_pref * phi0**1.5,
                cost=5 / 9 * phi0)


def check_layer(s):
    """Solve the screening equation numerically; return phi0, cost, profile error."""
    def rhs(x, u):
        n = dens_pref * np.maximum(u[0], 0) ** 1.5
        return np.vstack([u[1], s["coupling"] * n])

    def ends(ua, ub):
        return np.array([ua[1] + s["slope0"], ub[0]])

    mesh = np.concatenate([[0.0], np.geomspace(0.01, 300, 300)])
    guess = s["slope0"] * np.vstack([np.exp(-mesh), -np.exp(-mesh)])
    sol = solve_bvp(rhs, ends, mesh, guess, tol=1e-6, max_nodes=20000)
    assert sol.success
    x = np.concatenate([[0.0], np.geomspace(1e-4, 300, 20000)])
    phi, dphi = sol.sol(x)
    phi = np.maximum(phi, 0)
    energy = 0.6 * dens_pref * phi**2.5 + dphi**2 / (2 * s["coupling"])
    shape = s["phi0"] * (1 + x / s["ell"]) ** -4
    return phi[0], 2 * trapezoid(energy, x) / s["N"], np.max(np.abs(phi - shape))


flat, zig = layer(N_flat, eps_c), layer(N_zig, eps_facet)
for s in (flat, zig):
    phi_num, cost_num, shape_err = check_layer(s)
    assert abs(phi_num / s["phi0"] - 1) < 1e-3
    assert abs(cost_num / s["cost"] - 1) < 1e-3
    assert shape_err < 1e-3 * s["phi0"]


# ---------- quantized layer: self-consistent Hartree subbands ----------
def hartree_cost(s, widths):
    """Kinetic plus field energy per electron (eV), zero temperature."""
    N, coupling = s["N"], s["coupling"]
    half = widths * N / (2 * s["n0"])
    x = np.linspace(-half, half, 1001)
    dx = x[1] - x[0]
    kernel = np.abs(x[:, None] - x[None, :]) / 2 * dx
    n = (1 + np.abs(x) / s["ell"]) ** -6
    n *= N / (n.sum() * dx)
    V = coupling * (N * np.abs(x) / 2 - kernel @ n)
    off = np.full(x.size - 1, -kin / dx**2)
    for _ in range(600):
        e, psi = eigh_tridiagonal(2 * kin / dx**2 + V, off,
                                  select="i", select_range=(0, 15))
        for j in range(1, e.size + 1):
            mu = (N / dos2d + e[:j].sum()) / j
            if j == e.size or mu <= e[j]:
                break
        occ = dos2d * np.clip(mu - e, 0, None)
        n = (psi**2 / dx) @ occ
        V_new = coupling * (N * np.abs(x) / 2 - kernel @ n)
        change = np.max(np.abs(V_new - V))
        if change < 1e-6:
            break
        V = V + 0.1 * (V_new - V)
    assert change < 1e-6
    nV = np.sum(n * V) * dx
    kinetic = np.sum(occ * e + occ**2 / (2 * dos2d)) - nV
    field = 0.5 * (nV - N * V[x.size // 2])
    return (kinetic + field) / N


h_flat, h_zig = hartree_cost(flat, 25), hartree_cost(zig, 25)
assert abs(hartree_cost(flat, 35) / h_flat - 1) < 1e-2   # box and grid
assert abs((h_zig / h_flat) / (zig["cost"] / flat["cost"]) - 1) < 0.10

# ---------- energy balance per cross-section ----------
total_flat = N_flat * (supply_eV + flat["cost"])
total_zig = N_zig * stretch * (supply_eV + zig["cost"])
saving = total_flat - total_zig
break_even = saving / (stretch - 1)             # eV/nm^2
induced_flat = (eps_c - 1) / eps_c
induced_zig = (eps_facet - 1) / eps_facet / stretch
width99 = zig["ell"] * (100**0.2 - 1)
kT = const.k * temperature / q


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("P0", P0_uC, "uC/cm2")
show("permittivity along polar axis", eps_c)
show("permittivity across polar axis", eps_a)
show("supply energy per electron", supply_eV, "eV")
show("tooth period", period, "nm")
show("tooth height", height, "nm")
show("area factor s", stretch)
show("diffuse curved wall, total charge / P0", diffuse_total, "", ".6f")
show("its most negative local -div P / P0", charge_map.min(), "1/nm")
show("flat wall density", 2 * P0_uC, "uC/cm2")
show("zigzag facet density", facet_density * P0_uC, "uC/cm2")
show("zigzag density times s", facet_density * stretch * P0_uC, "uC/cm2", ".3f")
show("charge per um2 cross-section", 2 * P0, "pC")
show("electrons per flat wall area", N_flat, "1/nm2")
show("electrons per zigzag facet area", N_zig, "1/nm2")
show("crystal length for cut teeth", short_crystal, "nm")
show("cut teeth, wall charge / P0", cut_wall_charge)
show("unscreened far field, both shapes", E_far, "MV/cm")
show("coercive field (rough input)", coercive, "MV/cm")
show("far field / coercive field", E_far / coercive)
show("relative ripple 20 nm beyond tip", ripple_near)
show("relative ripple one period beyond tip", ripple_far, "", ".2e")
show("facet-normal permittivity, zigzag", eps_facet)
for name, s, hc in (("flat", flat, h_flat), ("zigzag", zig, h_zig)):
    show(name + " field at wall", s["slope0"] * 10, "MV/cm")
    show(name + " Fermi energy at wall", s["phi0"], "eV")
    show(name + " electron density at wall", s["n0"] * 1e21, "1/cm3", ".3e")
    show(name + " layer length ell", s["ell"], "nm")
    show(name + " Thomas-Fermi cost per electron", s["cost"], "eV")
    show(name + " Hartree cost per electron", hc, "eV", ".3g")
show("cost ratio zigzag/flat, Thomas-Fermi", zig["cost"] / flat["cost"])
show("cost ratio zigzag/flat, Hartree", h_zig / h_flat, "", ".3g")
show("supply cost per cross-section, both", N_flat * supply_eV, "eV/nm2")
show("total cost per cross-section, flat", total_flat, "eV/nm2")
show("total cost per cross-section, zigzag", total_zig, "eV/nm2")
show("saving", saving, "eV/nm2")
show("saving / flat total", 100 * saving / total_flat, "%", ".3g")
show("break-even wall energy", break_even, "eV/nm2", ".3g")
show("break-even wall energy", break_even * q * 1e21, "mJ/m2", ".3g")
show("induced/spontaneous P at flat wall", induced_flat, "", ".3g")
show("induced/spontaneous P at zigzag facet", induced_zig, "", ".3g")
show("zigzag half-width holding 99% of electrons at zero temperature", width99, "nm", ".3g")
show("temperature", temperature, "K")
show("kT / zigzag Fermi energy", kT / zig["phi0"], "", ".3g")
print("all assertions hold")
```

Running it gives:

```
P0: 70 uC/cm2
permittivity along polar axis: 30
permittivity across polar axis: 85
supply energy per electron: 4 eV
tooth period: 200 nm
tooth height: 1000 nm
area factor s: 10.05
diffuse curved wall, total charge / P0: 2.000000
its most negative local -div P / P0: -2.216 1/nm
flat wall density: 140 uC/cm2
zigzag facet density: 13.93 uC/cm2
zigzag density times s: 140.000 uC/cm2
charge per um2 cross-section: 1.4 pC
electrons per flat wall area: 8.738 1/nm2
electrons per zigzag facet area: 0.8695 1/nm2
crystal length for cut teeth: 600 nm
cut teeth, wall charge / P0: 1.2
unscreened far field, both shapes: 26.35 MV/cm
coercive field (rough input): 0.2 MV/cm
far field / coercive field: 131.8
relative ripple 20 nm beyond tip: 0.01608
relative ripple one period beyond tip: 9.62e-07
facet-normal permittivity, zigzag: 84.46
flat field at wall: 26.35 MV/cm
flat Fermi energy at wall: 1.586 eV
flat electron density at wall: 9.073e+21 1/cm3
flat layer length ell: 2.408 nm
flat Thomas-Fermi cost per electron: 0.8813 eV
flat Hartree cost per electron: 0.886 eV
zigzag field at wall: 0.9315 MV/cm
zigzag Fermi energy at wall: 0.1655 eV
zigzag electron density at wall: 3.058e+20 1/cm3
zigzag layer length ell: 7.108 nm
zigzag Thomas-Fermi cost per electron: 0.09195 eV
zigzag Hartree cost per electron: 0.0925 eV
cost ratio zigzag/flat, Thomas-Fermi: 0.1043
cost ratio zigzag/flat, Hartree: 0.104
supply cost per cross-section, both: 34.95 eV/nm2
total cost per cross-section, flat: 42.65 eV/nm2
total cost per cross-section, zigzag: 35.76 eV/nm2
saving: 6.897 eV/nm2
saving / flat total: 16.2 %
break-even wall energy: 0.762 eV/nm2
break-even wall energy: 122 mJ/m2
induced/spontaneous P at flat wall: 0.967
induced/spontaneous P at zigzag facet: 0.0983
zigzag half-width holding 99% of electrons at zero temperature: 10.7 nm
temperature: 300 K
kT / zigzag Fermi energy: 0.156
all assertions hold
```
